# Margin comments on the Prange–Nee matrix element

**The result.** Electrons occupy $z>0$ behind a hard wall at $z=0$, in a potential energy $V(z)$. The wall moves to $z=\Delta(\mathbf r)$ while $V$ stays fixed in space. To first order in $\Delta$, scattering from subband $m$ and wavevector $\mathbf k$ to subband $n$ and wavevector $\mathbf k'$ has the matrix element

$$M_{nm}=\frac{\hbar^2}{2m_z}\,\psi_n'(0)\,\psi_m'(0)\,\Delta_{\mathbf q},\qquad \Delta_{\mathbf q}=\frac1A\int\Delta(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^2r,\qquad \mathbf q=\mathbf k'-\mathbf k .$$

The $\psi_n$ are real and normalised, with subband energies $E_n$; $m_z$ is the mass normal to the wall and $A$ the area.

**On "high barrier".** Let the barrier be a step $V_0$ with the same mass on both sides and $V=0$ for $z<0$. Moving it perturbs the energy by $V_0\psi_n(0)\psi_m(0)\Delta_{\mathbf q}$. In the barrier $\psi_n\propto e^{\kappa_n z}$ with $\hbar\kappa_n=\sqrt{2m_z(V_0-E_n)}$, so $\psi_n(0)=\psi_n'(0)/\kappa_n$. As $V_0\to\infty$, $V_0/(\kappa_n\kappa_m)\to\hbar^2/2m_z$, which gives $M_{nm}$. This route needs $\kappa_n|\Delta|\ll1$ before $V_0\to\infty$. The next two comments remove that condition.

**On "force balance".** Differentiating the Schrödinger equation for $\psi_m$, multiplying by $\psi_n$ and integrating by parts leaves a boundary term at the wall:

$$\frac{\hbar^2}{2m_z}\psi_n'(0)\psi_m'(0)=\langle n|V'|m\rangle+(E_n-E_m)\langle n|\partial_z|m\rangle .$$

For $n=m$ the wall's push equals the mean force $\langle V'\rangle$. For $n\ne m$ the second term must be kept.

**On the hard wall itself.** The operator $U=e^{\Delta(\mathbf r)\partial_z}$ flattens the wall. To first order it adds $\Delta V'$ and $[\Delta\,\partial_z,T_\parallel]$ to the Hamiltonian, where $T_\parallel$ is the in-plane kinetic energy with eigenvalues $\varepsilon_k$. The commutator contributes $(\varepsilon_k-\varepsilon_{k'})\langle n|\partial_z|m\rangle\Delta_{\mathbf q}$. Energy conservation sets $\varepsilon_k-\varepsilon_{k'}=E_n-E_m$, and the sum is the right-hand side above times $\Delta_{\mathbf q}$. No barrier height enters.

**On the factor one half.** Let one subband hold $N_s$ electrons per area, and let the depletion charge $N_{dep}$ lie so deep that its field is constant across them. In the Hartree approximation, without image forces,

$$V'(z)=\frac{e^2}{\epsilon}\left[N_{dep}+N_sQ(z)\right],\qquad Q(z)=\int_z^\infty\psi_0^2\,dz' .$$

Since $\psi_0^2=-Q'$, the mean of $Q$ is $\int_0^1Q\,dQ=1/2$. Hence

$$M_{00}=eE_{eff}\,\Delta_{\mathbf q},\qquad eE_{eff}=\frac{e^2}{\epsilon}\left(N_{dep}+\frac{N_s}{2}\right),$$

and $m_z$ has dropped out.

**On trial functions.** Force balance holds for eigenfunctions. In a linear potential $V=Fz$, take the trial function $\psi=\sqrt{b^3/2}\,z\,e^{-bz/2}$. Its energy $\hbar^2b^2/8m_z+3F/b$ is least at $b^3=12m_zF/\hbar^2$. Then $(\hbar^2/2m_z)\psi'(0)^2=3F$, whereas the eigenfunction gives $F$. A roughness height inferred from this slope would be three times too small; the trial function's mean force gives $F$ correctly.

**On "mobility falls as $E_{eff}^{-2}$".** Assume Gaussian roughness, $\langle\Delta(\mathbf r)\Delta(0)\rangle=h^2e^{-r^2/\Lambda^2}$, so that $\langle|\Delta_{\mathbf q}|^2\rangle=\pi h^2\Lambda^2e^{-q^2\Lambda^2/4}/A$. Take $T\to0$, one subband with isotropic in-plane mass $m$, no screening, and no spin or valley flips. With $q^2=2k_F^2(1-\cos\theta)$, the golden rule weighted by $1-\cos\theta$ gives

$$\mu=\frac{\hbar^3}{\pi e\,m^2E_{eff}^2h^2\Lambda^2G(x)},\qquad G(x)=e^{-x}\left[I_0(x)-I_1(x)\right],\qquad x=\frac{k_F^2\Lambda^2}{2}=\frac{\pi N_s\Lambda^2}{g_v},$$

where $I_0,I_1$ are modified Bessel functions and $g_v$ is the number of valleys. The power $-2$ therefore holds at fixed $N_s$. The logarithmic slope of $G$ is

$$s(x)=-\frac{d\ln G}{d\ln x}=2x-\frac{I_1}{I_0-I_1}.$$

If $N_s$ changes at fixed $N_{dep}$, the local power is $-2+s/f$, with $f=(N_s/2)/(N_{dep}+N_s/2)$.

## An inverse problem

**Data.** A model Si(100)/SiO₂ interface is held at $E_{eff}=$ 1 MV/cm while $N_{dep}$ is adjusted. These roughness-limited mobilities were made for the exercise and rounded:

| Reading | $N_s$ (cm⁻²) | $\mu$ (cm²/(V s)) |
|---|---|---|
| 1 | 3 × 10¹² | 225 |
| 2 | 1.2 × 10¹³ | 560 |

Each mobility has an independent standard error of 3 %, and the common field scale one of 2 %. The densities are taken as free of error. Assumed model parameters are $m=$ 0.2 electron masses and $g_v=$ 2. The relative permittivity is 11.7 (compiled value, Ioffe Institute, 300 K), carried over to the model at $T\to0$. Find $N_{dep}$ for each reading, then $h$ and $\Lambda$.

**Depletion charge.** From $N_{dep}=\epsilon E_{eff}/e-N_s/2$, the two readings require 4.97 × 10¹² cm⁻² and 4.66 × 10¹¹ cm⁻².

**Correlation length first.** At equal field, $h$ and $E_{eff}$ cancel from the mobility ratio. As $x_2=4x_1$,

$$\frac{\mu_2}{\mu_1}=\frac{G(x_1)}{G(4x_1)}.$$

The measured ratio is 2.49.

**Is the root unique?** With $\rho=I_1/I_0$,

$$(1-\rho)^2s'(x)=\frac{\rho}{x}-(1-\rho)(3\rho-1).$$

The last product is at most $1/3$. With $j_k$ the positive zeros of $J_0$, $\rho/x=\sum_k2/(j_k^2+x^2)$ decreases with $x$, and at $x=2$ it is 0.349, still above $1/3$. So $s$ rises on $0<x\le2$. The ratio has logarithmic slope $s(4x_1)-s(x_1)$ and therefore rises on $0<x_1\le1/2$. It starts at 1 and ends at 5.24, above the datum, so there is one root for $\Lambda$ up to 3.26 nm. Taking that range as a premise,

$$x_1=\;\text{0.227},\qquad \Lambda=\sqrt{\frac{g_vx_1}{\pi N_{s1}}}=\;\text{2.20}\ \text{nm}.$$

**Height second.** Solving the mobility formula for $h$ gives

$$h=\frac{\hbar^{3/2}}{mE_{eff}\Lambda\sqrt{\pi e\,G(x_1)\mu_1}}=\;\text{0.301}\ \text{nm}.$$

**How errors carry through.** Because $d\ln x=2\,d\ln\Lambda$ at fixed density,

$$d\ln\mu_i=-2\,d\ln h-2(1-s_i)\,d\ln\Lambda-2\,d\ln E_{eff}.$$

Here $s_1=$ 0.328 and $s_2=$ 1.11. Put $D=s_2-s_1$ and $a_i=d\ln\mu_i$. Subtracting the two equations, then substituting back, yields

$$d\ln\Lambda=\frac{a_2-a_1}{2D},\qquad d\ln h=\frac{(1-s_2)a_1-(1-s_1)a_2}{2D}-d\ln E_{eff}.$$

For independent errors, with $\sigma_\mu$ and $\sigma_E$ the relative standard errors of mobility and field,

$$\sigma_\Lambda=\frac{\sigma_\mu}{\sqrt2\,D},\qquad \sigma_h^2=\sigma_\mu^2\,\frac{(1-s_1)^2+(1-s_2)^2}{4D^2}+\sigma_E^2 .$$

The relative standard errors are 2.7 % for $\Lambda$ and 2.4 % for $h$. Mobility errors alone would give 1.3 % for $h$, so the field scale dominates there; it leaves $\Lambda$ untouched. The covariance of $\ln\Lambda$ and $\ln h$ is $-\sigma_\mu^2(2-s_1-s_2)/4D^2$. It is negative here: a longer inferred $\Lambda$ tends to go with a smaller inferred $h$.

**Back to the power law.** At reading 2, a change of $N_s$ at fixed $N_{dep}$ gives the local power $-2+s_2/f_2=$ −0.80. In this model the matrix element still grows in proportion to $E_{eff}$, while the correlation factor $G$ falls as $k_F$ rises.